# Thermopower with the chemical potential at a mobility edge: test program

```python
"""Thermopower at a mobility edge.
Result under test: for sigma(E) = A (E-Ec)^s above Ec, zero below, and mu = Ec,
    S = -(k/e) (s+1) eta(s+1)/eta(s),   eta = Dirichlet eta function,
which for s = 1 is -(k/e) pi^2/(6 ln 2), independent of A and temperature.
Energies are in eV measured from Ec; z = (mu-Ec)/kT; S is in V/K inside
the program and is printed in uV/K. Electrons give negative S.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, gamma

K_EV = const.k / const.e          # Boltzmann constant in eV/K, also k/e in V/K
MICRO = 1e6


def integrate(func, edges, order=200):
    """Gauss-Legendre quadrature on each panel between successive edges."""
    nodes, weights = np.polynomial.legendre.leggauss(order)
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        half = 0.5 * (high - low)
        total += half * np.sum(weights * func(low + half * (nodes + 1)))
    return total


def thermal_weight(x):
    """Minus the derivative of the Fermi function with respect to x."""
    return expit(x) * expit(-x)


def transport(sigma, mu, temp, order=200):
    """Conductivity (units of sigma) and Seebeck coefficient by quadrature."""
    kt = K_EV * temp
    top = np.sqrt(max(mu, 0.0) + 45 * kt)

    def integrand(t, power):      # energy = t^2 removes the edge singularity
        x = (t**2 - mu) / kt
        return 2 * t * sigma(t**2) * thermal_weight(x) / kt * x**power

    m0 = integrate(lambda t: integrand(t, 0), [0, top], order)
    m1 = integrate(lambda t: integrand(t, 1), [0, top], order)
    return m0, -K_EV * m1 / m0


def eta(p):
    return float(mp.altzeta(p))


def edge_seebeck(s):
    return -K_EV * (s + 1) * eta(s + 1) / eta(s)


def ramp(energy):
    return energy


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


S_EDGE = -K_EV * np.pi**2 / (6 * np.log(2))

# Closed form against quadrature, several exponents and temperatures
for s in (0.0, 0.5, 1.0, 1.6, 2.0):
    for temp in (10.0, 300.0):
        cond, seebeck = transport(lambda e: e**s, 0.0, temp)
        assert close(seebeck, edge_seebeck(s), 1e-7)
        assert close(cond, (K_EV * temp)**s * gamma(s + 1) * eta(s), 1e-7)
assert close(edge_seebeck(1), S_EDGE, 1e-12)


# Zero net current between two reservoirs fixes size and sign of S
def open_circuit(sign, temp=300.0, dtemp=1.0):
    kt = K_EV * temp
    edges = [0, 45 * kt] if sign > 0 else [-45 * kt, 0]

    def current(dmu):
        def integrand(e):
            hot = expit(-(e - dmu / 2) / (K_EV * (temp + dtemp / 2)))
            cold = expit(-(e + dmu / 2) / (K_EV * (temp - dtemp / 2)))
            return np.abs(e) * (hot - cold)
        return integrate(integrand, edges)
    return brentq(current, -2e-3, 2e-3, xtol=1e-13) / dtemp


s_electron, s_hole = open_circuit(+1), open_circuit(-1)
assert close(s_electron, S_EDGE, 1e-4)
assert close(s_hole, -S_EDGE, 1e-4)


# General position of the chemical potential, and the two limits
def seebeck_at_z(s, z, temp=300.0):
    return transport(lambda e: e**s, z * K_EV * temp, temp)[1]


for s in (1, 2):
    for z in (-3.0, 0.5, 2.0):
        upper = mp.re(mp.polylog(s + 1, -mp.exp(z)))
        lower = mp.re(mp.polylog(s, -mp.exp(z)))
        formula = -K_EV * float((s + 1) * upper / lower - z)
        assert close(seebeck_at_z(s, z), formula, 1e-7)


def mott(s, z):
    return -K_EV * np.pi**2 * s / (3 * z)


assert close(seebeck_at_z(1, 20.0), mott(1, 20.0), 1e-5)
assert close(seebeck_at_z(2, 30.0), mott(2, 30.0), 1e-2)  # relative correction ~1/z^2
for s in (1, 2):
    assert close(seebeck_at_z(s, -12.0), -K_EV * (s + 1 + 12.0), 1e-4)


def edge_slope(s):
    """d(e|S|/k)/dz at z = 0."""
    return s - (s + 1) * eta(s + 1) * eta(s - 1) / eta(s)**2


for s in (1.0, 1.6):
    step = 0.01
    numeric = -(seebeck_at_z(s, step) - seebeck_at_z(s, -step)) / (2 * step * K_EV)
    assert close(numeric, edge_slope(s), 1e-3)

# Worked example: rough typical values for amorphous In-Ga-Zn-O
TEMP = 300.0
KT = K_EV * TEMP
MASS_RATIO = 0.3
DEPTH = 0.05            # eV, band bottom below the mobility edge
SLOPE = 1000.0          # S/cm per eV
ROUNDING = 0.010        # eV
CURVATURE = 0.5         # eV
SOUND = 4000.0          # m/s
PHONON_PATH = 0.5e-9    # m
GAP = 3.0               # eV


def density(fermi, temp):
    """Carriers per cm^3; fermi in eV above the parabolic band bottom."""
    kt = K_EV * temp
    scale = (2 * MASS_RATIO * const.m_e * const.e / const.hbar**2)**1.5
    edges = np.sqrt([0, max(0, fermi - 40 * kt), fermi, fermi + 45 * kt])
    filled = integrate(lambda u: 2 * u**2 * expit(-(u**2 - fermi) / kt), edges)
    return scale / (2 * np.pi**2) * filled * 1e-6


n_critical = ((2 * MASS_RATIO * const.m_e * DEPTH * const.e)**1.5
              / (3 * np.pi**2 * const.hbar**3) * 1e-6)
n_held = density(DEPTH, TEMP)


def drift(temp):
    """mu-Ec in eV when the density stays at its zero-temperature value."""
    return brentq(lambda m: density(m, temp) / n_critical - 1,
                  1e-3, 0.1, xtol=1e-13) - DEPTH


mu_cold, mu_warm = drift(10.0), drift(TEMP)
z_cold, z_warm = mu_cold / (K_EV * 10.0), mu_warm / KT
assert close(z_cold, -np.pi**2 / 12 * K_EV * 10.0 / DEPTH, 2e-3)
s_cold = transport(ramp, mu_cold, 10.0)[1]
s_warm = transport(ramp, mu_warm, TEMP)[1]
assert close(s_cold - S_EDGE, -K_EV * edge_slope(1) * z_cold, 2e-2)


# Rounded edge; ratio = rounding width / kT
def rounded_moments(ratio):
    inner = min(30 * ratio, 44.0)
    edges = [-45.0, -inner, 0.0, inner, 45.0]

    def integrand(x, power):
        return ratio * np.logaddexp(0, x / ratio) * thermal_weight(x) * x**power
    return [integrate(lambda x: integrand(x, p), edges) for p in (0, 1)]


def rounded_seebeck(ratio):
    m0, m1 = rounded_moments(ratio)
    return -K_EV * m1 / m0


for ratio in (0.05, 0.4, 10.0):
    assert close(rounded_moments(ratio)[1], np.pi**2 / 6, 1e-7)
extra = rounded_moments(0.05)[0] - np.log(2)
assert close(extra, np.pi**2 / 24 * 0.05**2, 3e-3)
assert close(rounded_seebeck(50.0), S_EDGE / 50.0, 1e-2)

s_round = rounded_seebeck(ROUNDING / KT)
s_round_cold = rounded_seebeck(ROUNDING / (K_EV * 10.0))
s_curved = transport(lambda e: e * (1 + e / CURVATURE), 0.0, TEMP)[1]

conductivity, s_main = transport(lambda e: SLOPE * e, 0.0, TEMP)
assert close(conductivity, SLOPE * KT * np.log(2), 1e-8)
mobility = conductivity / (const.e * n_held)
drag = SOUND * PHONON_PATH / (mobility * 1e-4 * TEMP)
shift = abs(transport(ramp, 0.0, TEMP, 40)[1] - transport(ramp, 0.0, TEMP, 80)[1])
assert shift < 1e-8


def show(label, value, unit, fmt=".2f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("k/e", K_EV * MICRO, "uV/K", ".4f")
show("pi^2/(6 ln 2)", np.pi**2 / (6 * np.log(2)), "", ".5f")
show("S at edge, s=1, closed form", S_EDGE * MICRO, "uV/K")
show("S at edge, s=1, zero-current solution", s_electron * MICRO, "uV/K")
show("S at mirrored hole edge, zero-current solution", s_hole * MICRO, "uV/K")
for s in (0.0, 0.5, 1.6, 2.0):
    show(f"S at edge, s={s}", edge_seebeck(s) * MICRO, "uV/K")
for z in (-2.0, 1.0, 2.0, 5.0):
    show(f"S for s=1, z={z}", seebeck_at_z(1, z) * MICRO, "uV/K")
for z in (1.0, 2.0, 5.0):
    show(f"Mott formula for s=1, z={z}", mott(1, z) * MICRO, "uV/K")
show("d(e|S|/k)/dz at edge, s=1", edge_slope(1), "", ".4f")
print("Example: amorphous In-Ga-Zn-O, rough typical parameters")
show("Temperature", TEMP, "K", ".0f")
show("kT", KT * 1e3, "meV")
show("Effective mass", MASS_RATIO, "m_e")
show("Band bottom below edge", DEPTH * 1e3, "meV", ".0f")
show("Conductivity slope A", SLOPE, "S/cm per eV", ".0f")
show("S, mu held at edge", s_main * MICRO, "uV/K")
show("Quadrature shift, 40 to 80 points", shift * MICRO, "uV/K", ".1e")
show("Conductivity", conductivity, "S/cm")
show("Carrier density, mu held at edge", n_held, "cm^-3", ".3e")
show("Effective mobility sigma/(e n)", mobility, "cm2/Vs")
show("Change of |S| per meV rise of mu", -edge_slope(1) * K_EV * MICRO / KT * -1e-3, "uV/K")
show("Density with mu at edge at T=0", n_critical, "cm^-3", ".3e")
show("z at 10 K, that density fixed", z_cold, "", ".5f")
show("S at 10 K, that density fixed", s_cold * MICRO, "uV/K")
show("z at 300 K, that density fixed", z_warm, "", ".4f")
show("S at 300 K, that density fixed", s_warm * MICRO, "uV/K")
show("Edge rounding width w", ROUNDING * 1e3, "meV", ".0f")
show("S at 300 K with rounded edge", s_round * MICRO, "uV/K")
show("S at 10 K with same rounding", s_round_cold * MICRO, "uV/K")
show("Curvature scale of sigma(E)", CURVATURE, "eV")
show("S at 300 K with curvature", s_curved * MICRO, "uV/K")
show("Sound speed", SOUND, "m/s", ".0f")
show("Phonon mean free path", PHONON_PATH * 1e9, "nm")
show("Phonon drag, rough |S| for this assumed path", drag * MICRO, "uV/K")
show("Band gap", GAP, "eV", ".1f")
show("Hole Boltzmann factor exp(-gap/kT)", np.exp(-GAP / KT), "", ".1e")
print("OK")
```

It prints:

```
k/e: 86.1733 uV/K
pi^2/(6 ln 2): 2.37314
S at edge, s=1, closed form: -204.50 uV/K
S at edge, s=1, zero-current solution: -204.50 uV/K
S at mirrored hole edge, zero-current solution: 204.50 uV/K
S at edge, s=0.0: -119.46 uV/K
S at edge, s=0.5: -163.50 uV/K
S at edge, s=1.6: -252.03 uV/K
S at edge, s=2.0: -283.38 uV/K
S for s=1, z=-2.0: -350.24 uV/K
S for s=1, z=1.0: -150.88 uV/K
S for s=1, z=2.0: -112.39 uV/K
S for s=1, z=5.0: -55.81 uV/K
Mott formula for s=1, z=1.0: -283.50 uV/K
Mott formula for s=1, z=2.0: -141.75 uV/K
Mott formula for s=1, z=5.0: -56.70 uV/K
d(e|S|/k)/dz at edge, s=1: -0.7119
Example: amorphous In-Ga-Zn-O, rough typical parameters
Temperature: 300 K
kT: 25.85 meV
Effective mass: 0.30 m_e
Band bottom below edge: 50 meV
Conductivity slope A: 1000 S/cm per eV
S, mu held at edge: -204.50 uV/K
Quadrature shift, 40 to 80 points: 3.4e-11 uV/K
Conductivity: 17.92 S/cm
Carrier density, mu held at edge: 1.125e+19 cm^-3
Effective mobility sigma/(e n): 9.94 cm2/Vs
Change of |S| per meV rise of mu: -2.37 uV/K
Density with mu at edge at T=0: 8.343e+18 cm^-3
z at 10 K, that density fixed: -0.01418
S at 10 K, that density fixed: -205.37 uV/K
z at 300 K, that density fixed: -0.5331
S at 300 K, that density fixed: -239.19 uV/K
Edge rounding width w: 10 meV
S at 300 K with rounded edge: -188.88 uV/K
S at 10 K with same rounding: -17.55 uV/K
Curvature scale of sigma(E): 0.50 eV
S at 300 K with curvature: -213.12 uV/K
Sound speed: 4000 m/s
Phonon mean free path: 0.50 nm
Phonon drag, rough |S| for this assumed path: 6.71 uV/K
Band gap: 3.0 eV
Hole Boltzmann factor exp(-gap/kT): 4.0e-51
OK
```
